# Form factors of hydrogenic ns states and their sign changes: verification in Python

```python
"""Elastic form factors of hydrogenic ns states (nonrelativistic, fixed nucleus).

Result under test, with q = n*k*a0/(2Z) and c = (1-q^2)/(1+q^2):
    F_n = U_{n-1}(c)/n * P^{(0,1)}_{n-1}(c) / (1+q^2)^2
    F_2 = (1-q^2)(1-2q^2)/(1+q^2)^4
U: Chebyshev polynomial of the second kind; P^{(0,1)}: Jacobi polynomial;
k: momentum transfer / hbar; Z: nuclear charge; s = 2Zr/(n a0): scaled radius.
F_n is the Fourier transform of the normalized density, F_n(0) = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import (eval_chebyu, eval_genlaguerre, eval_jacobi,
                           eval_legendre, genlaguerre, roots_jacobi)

nodes, weights = np.polynomial.legendre.leggauss(700)
s_grid = 55.0 * (nodes + 1.0)
s_weight = 55.0 * weights


def laplace_integral(n, q):
    """Integral of s exp(-(1-iq)s) [L^1_{n-1}(s)]^2 by quadrature."""
    q = np.atleast_1d(q)
    density = s_grid * np.exp(-s_grid) * eval_genlaguerre(n - 1, 1, s_grid)**2
    return np.exp(1j * np.outer(q, s_grid)) @ (s_weight * density)


def form_quadrature(n, q):
    q = np.atleast_1d(q)
    return laplace_integral(n, q).imag / (2 * n**2 * q)


def form_formula(n, q):
    q = np.asarray(q, dtype=float)
    c = (1 - q**2) / (1 + q**2)
    return (eval_chebyu(n - 1, c) / n * eval_jacobi(n - 1, 0, 1, c)
            / (1 + q**2)**2)


def form_2s(q):
    return (1 - q**2) * (1 - 2 * q**2) / (1 + q**2)**4


# Symbolic integration of the 2s density against the plane wave
r, b, x = sp.symbols("r b x", positive=True)
transform = sp.integrate(sp.expand(r * (2 - r)**2) * sp.exp(-b * r),
                         (r, 0, sp.oo))
symbolic = (transform.subs(b, 1 - sp.I * x)
            - transform.subs(b, 1 + sp.I * x)) / (2 * sp.I * 8 * x)
assert sp.simplify(symbolic - form_2s(x)) == 0

# General formula, phase of the complex integral, and Legendre form
q_test = np.array([0.13, 0.41, 0.77, 1.3, 2.4])
theta_test = np.arctan(q_test)
c_test = np.cos(2 * theta_test)
largest_error = 0.0
for n in range(1, 7):
    direct = form_quadrature(n, q_test)
    error = np.max(np.abs(direct - form_formula(n, q_test)))
    largest_error = max(largest_error, error)
    assert error < 1e-10
    reduced = (laplace_integral(n, q_test) * np.exp(-2j * n * theta_test)
               * (1 + q_test**2))
    assert np.max(np.abs(reduced.imag)) < 1e-9
    assert np.allclose(reduced.real, n * eval_jacobi(n - 1, 0, 1, c_test),
                       atol=1e-9)
    legendre_pair = eval_legendre(n - 1, c_test) + eval_legendre(n, c_test)
    assert np.allclose(direct, eval_chebyu(n - 1, c_test) * legendre_pair
                       / (2 * n * (1 + q_test**2)), atol=1e-10)

# 2s state from the radial Schroedinger equation, without Laguerre functions
step = 0.01
radius = step * np.arange(1, 5001)
energy, vector = eigh_tridiagonal(1 / step**2 - 1 / radius,
                                  np.full(len(radius) - 1, -0.5 / step**2),
                                  select="i", select_range=(1, 1))
probability = vector[:, 0]**2 / np.sum(vector[:, 0]**2)
grid_form = np.array([np.sum(probability * np.sin(q * radius) / (q * radius))
                      for q in q_test])
grid_error = np.max(np.abs(grid_form - form_2s(q_test)))
assert grid_error < 2e-4  # second-order finite-difference error

# All sign changes in a scan of the directly integrated form factor
theta_scan = np.linspace(0.0007, 1.4, 1500)
scan_step = theta_scan[1] - theta_scan[0]
change_counts = {}
for n in range(2, 7):
    values = form_quadrature(n, np.tan(theta_scan))
    index = np.where(values[:-1] * values[1:] < 0)[0]
    crossings = theta_scan[index] + scan_step / 2
    change_counts[n] = len(crossings)
    assert len(crossings) == 2 * n - 2
    cheb_theta = np.arange(1, n) * np.pi / (2 * n)
    jacobi_theta = np.sort(np.arccos(roots_jacobi(n - 1, 0, 1)[0]) / 2)
    assert np.max(np.abs(crossings[1::2] - cheb_theta)) < scan_step
    assert np.max(np.abs(crossings[0::2] - jacobi_theta)) < scan_step
    assert values[-1] > 0


# Integral form of the Legendre pair and its alternating signs
def legendre_pair_integral(n, phi):
    def integrand(beta):
        return np.cos(2 * n * np.arcsin(np.sin(phi / 2) * np.sin(beta)))
    return 4 / np.pi * quad(integrand, 0, np.pi / 2, limit=200)[0]


for n in range(2, 13):
    for j in range(n):
        phi = j * np.pi / n
        pair = legendre_pair_integral(n, phi)
        expected = (eval_legendre(n - 1, np.cos(phi))
                    + eval_legendre(n, np.cos(phi)))
        assert abs(pair - expected) < 1e-8
        assert (-1)**j * pair > 0

# Small-q radius and large-q cusp limit
for n in range(1, 7):
    density = (s_grid**2 * np.exp(-s_grid)
               * eval_genlaguerre(n - 1, 1, s_grid)**2 / (2 * n**2))
    mean_r2 = np.sum(s_weight * density * (n * s_grid / 2)**2)
    assert abs(mean_r2 / (n**2 * (5 * n**2 + 1) / 2) - 1) < 1e-9
cusp_ratios = []
q_large = 300.0
for n in (1, 2, 3):
    squared = (genlaguerre(n - 1, 1)**2).coeffs[::-1]
    total = sum(a * sp.factorial(j + 1) / (1 - 1j * q_large)**(j + 2)
                for j, a in enumerate(squared))
    tail = complex(total).imag / (2 * n**2 * q_large)
    cusp_ratios.append(tail * q_large**4)
    assert abs(cusp_ratios[-1] / n - 1) < 2e-3  # finite-q correction


# Contributions of the two lobes of the 2s radial density
def lobe(q, lower, upper):
    def integrand(rad):
        return (rad**2 * (2 - rad)**2 * np.exp(-rad) / 8
                * np.sinc(q * rad / np.pi))
    return quad(integrand, lower, upper, epsabs=1e-12, limit=300)[0]


q_lobes = [0.0, 0.5, np.sqrt(0.5), 0.85, 1.0, 1.5]
lobe_rows = []
for q in q_lobes:
    inner, outer = lobe(q, 0, 2), lobe(q, 2, 70)
    assert inner > 0 and abs(inner + outer - form_2s(q)) < 1e-9
    lobe_rows.append((q, inner, outer, inner + outer))
outer_zero = brentq(lambda q: lobe(q, 2, 70), 0.3, np.sqrt(0.5))
assert outer_zero < np.sqrt(0.5)
for q in np.linspace(np.sqrt(0.5), 1.0, 8):
    assert lobe(q, 2, 70) < 0

# A nodeless radial function can also give a sign change: spherical mean of 2p
density_2p = s_grid**4 * np.exp(-s_grid) / 24
for q in q_test:
    mean_2p = np.sum(s_weight * density_2p * np.sinc(q * s_grid / np.pi))
    assert abs(mean_2p - (1 - q**2) / (1 + q**2)**4) < 1e-10

# Minimum of the directly integrated 2s form factor
minimum = minimize_scalar(lambda q: form_quadrature(2, q)[0],
                          bounds=(0.72, 0.99), method="bounded",
                          options={"xatol": 1e-9})
q_min = np.sqrt((13 - np.sqrt(57)) / 8)
assert abs(minimum.x - q_min) < 1e-5

# Worked example
Z = 2
bohr_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"nuclear charge Z = {Z} (dimensionless)")
print(f"Bohr radius = {bohr_angstrom:.6f} angstrom")
print(f"largest formula error, n=1..6 = {largest_error:.1e} (dimensionless)")
print(f"2s finite-difference energy, Z=1 = {energy[0]:.6f} hartree")
print(f"2s finite-difference F error = {grid_error:.1e} (dimensionless)")
for name, q in (("first 2s zero", brentq(
        lambda y: form_quadrature(2, y)[0], 0.6, 0.8)),
        ("second 2s zero", brentq(
            lambda y: form_quadrature(2, y)[0], 0.9, 1.1))):
    print(f"{name}: q = {q:.6f}, k = {Z*q:.6f} 1/a0"
          f" = {Z*q/bohr_angstrom:.4f} 1/angstrom")
print(f"2s minimum: q = {q_min:.6f}, k = {Z*q_min:.6f} 1/a0,"
      f" F = {minimum.fun:.6f}")
print(f"outer lobe alone first vanishes at q = {outer_zero:.6f}")
print("2s lobes (dimensionless): q, inner, outer, total F")
for q, inner, outer, total in lobe_rows:
    print(f"  {q:.4f}  {inner:+.6f}  {outer:+.6f}  {total + 0.0:+.6f}")
print("3s zeros: factor, q, k in 1/a0")
zeros_3s = [("Jacobi", np.sqrt((1 - c) / (1 + c)))
            for c in roots_jacobi(2, 0, 1)[0]]
zeros_3s += [("Chebyshev", np.tan(j * np.pi / 6)) for j in (1, 2)]
for name, q in sorted(zeros_3s, key=lambda item: item[1]):
    assert abs(form_quadrature(3, q)[0]) < 1e-10
    print(f"  {name:9s}  {q:.6f}  {2*Z*q/3:.6f}")
for n, count in change_counts.items():
    print(f"sign changes found for {n}s = {count}")
for n, ratio in zip((1, 2, 3), cusp_ratios):
    print(f"q^4 F at q = {q_large:.0f} for {n}s = {ratio:.5f}")
r2_2s = np.sum(s_weight * s_grid**4 * (2 - s_grid)**2
               * np.exp(-s_grid) / 8) / Z**2
print(f"2s mean square radius = {r2_2s:.6f} a0^2")
print("all assertions hold")
```

Printed output:

```
nuclear charge Z = 2 (dimensionless)
Bohr radius = 0.529177 angstrom
largest formula error, n=1..6 = 3.0e-14 (dimensionless)
2s finite-difference energy, Z=1 = -0.124999 hartree
2s finite-difference F error = 3.3e-06 (dimensionless)
first 2s zero: q = 0.707107, k = 1.414214 1/a0 = 2.6725 1/angstrom
second 2s zero: q = 1.000000, k = 2.000000 1/a0 = 3.7795 1/angstrom
2s minimum: q = 0.825391, k = 1.650782 1/a0, F = -0.014462
outer lobe alone first vanishes at q = 0.603391
2s lobes (dimensionless): q, inner, outer, total F
  0.0000  +0.052653  +0.947347  +1.000000
  0.5000  +0.050767  +0.102833  +0.153600
  0.7071  +0.048947  -0.048947  -0.000000
  0.8500  +0.047381  -0.061409  -0.014028
  1.0000  +0.045496  -0.045496  -0.000000
  1.5000  +0.037877  +0.001337  +0.039214
3s zeros: factor, q, k in 1/a0
  Jacobi     0.428373  0.571164
  Chebyshev  0.577350  0.769800
  Jacobi     1.347775  1.797033
  Chebyshev  1.732051  2.309401
sign changes found for 2s = 2
sign changes found for 3s = 4
sign changes found for 4s = 6
sign changes found for 5s = 8
sign changes found for 6s = 10
q^4 F at q = 300 for 1s = 0.99998
q^4 F at q = 300 for 2s = 1.99988
q^4 F at q = 300 for 3s = 2.99962
2s mean square radius = 10.500000 a0^2
all assertions hold
```
